# When the Inverse-Squared-Capacitance Slope Gives Half the Doping

Take a p-n junction with the same dopant density $N$ on both sides, changing abruptly from acceptors to donors at a plane. Suppose each side is emptied of carriers to a depth $x$ and is neutral beyond it. The field then rises linearly from zero at one edge to $qNx/\varepsilon$ at the junction and falls linearly to zero at the other edge. Here $q$ is the elementary charge and $\varepsilon$ the permittivity; formulas are in SI form. Each side supports the area of one triangle under the field curve, $qNx^2/2\varepsilon$. By symmetry this is half of the total potential drop $\phi$:

$$\frac{\phi}{2}=\frac{qNx^2}{2\varepsilon}\quad\Rightarrow\quad x^2=\frac{\varepsilon\phi}{qN}.$$

A small change of bias moves both edges. It adds or removes charge in two thin sheets, one at each edge, a distance $W=2x$ apart. The junction of area $A$ therefore responds as a parallel-plate capacitor, $C=\varepsilon A/W$, and

$$\frac1{C^2}=\frac{4x^2}{\varepsilon^2A^2}=\frac{4\phi}{q\varepsilon NA^2}.$$

Now make one side so heavily doped that its depletion depth and potential drop are negligible. The other side, still of density $N$, supports all of $\phi$, so $W^2=2\varepsilon\phi/(qN)$ and

$$\frac1{C^2}=\frac{2\phi}{q\varepsilon NA^2}.$$

The two junctions both give straight lines, but the symmetric line is twice as steep. If the second formula is used to read the first junction, the reported density is $N/2$.

## The belief and its appeal

The belief is that the slope of $1/C^2$ against voltage gives the doping of the lighter side. As a recipe it reads

$$N_{\rm app}=\frac{2}{q\varepsilon A^2\,|d(1/C^2)/dV|},$$

where $V$ is the junction voltage, positive in the forward direction. The recipe has a sound basis. In a strongly asymmetric junction, nearly all of the depletion region lies in the lighter side, and $N_{\rm app}$ is close to that side's density.

The trouble begins when a straight plot is taken as evidence that the recipe applies. Straightness seems to confirm the model, and the number obtained is a plausible doping. Yet the symmetric junction above also gives a straight plot. To see what the slope measures, both densities must be kept.

## Two moving edges

Let the acceptor density be $N_A$ on the p side and the donor density $N_D$ on the n side, both uniform. The depletion depths are $x_p$ and $x_n$. The total drop is $\phi=V_{\rm bi}-V$, where $V_{\rm bi}$ is the built-in voltage; reverse bias means $V<0$ and increases $\phi$.

The device is neutral as a whole, so the two depleted regions carry equal and opposite charges of magnitude

$$Q=qAN_Dx_n=qAN_Ax_p.$$

Each side again contributes a triangle to the potential drop. Substituting $x_n=Q/(qAN_D)$ and $x_p=Q/(qAN_A)$ gives

$$\phi=\frac{q}{2\varepsilon}\left(N_Dx_n^2+N_Ax_p^2\right)
=\frac{Q^2}{2q\varepsilon A^2}\left(\frac1{N_D}+\frac1{N_A}\right).$$

Define the reduced density $N_r$ by

$$\frac1{N_r}=\frac1{N_A}+\frac1{N_D},\qquad N_r=\frac{N_AN_D}{N_A+N_D}.$$

Then $Q=A\sqrt{2q\varepsilon N_r\phi}$. Since $d\phi=-dV$, the magnitude of the small-signal capacitance is

$$C=\left|\frac{dQ}{dV}\right|=\frac{dQ}{d\phi}=A\sqrt{\frac{q\varepsilon N_r}{2\phi}},
\qquad
\frac1{C^2}=\frac{2(V_{\rm bi}-V)}{q\varepsilon N_rA^2}.$$

The slope against $V$ is $-2/(q\varepsilon N_rA^2)$. Inserting its magnitude into the one-sided recipe gives $N_{\rm app}=N_r$.

If $N_A=N_D=N$, then $N_r=N^2/(2N)=N/2$. If $N_A\gg N_D$, the term $1/N_A$ is negligible and $N_r\to N_D$. Between these limits, call the densities $N_{\rm light}$ and $N_{\rm heavy}$. Multiplying $1/N_{\rm app}=1/N_{\rm light}+1/N_{\rm heavy}$ by $N_{\rm app}N_{\rm light}$ gives

$$N_{\rm light}=N_{\rm app}\left(1+\frac{N_{\rm light}}{N_{\rm heavy}}\right).$$

The density ratio in the bracket is positive and at most one. Within this model, therefore,

$$N_{\rm app}<N_{\rm light}\le2N_{\rm app}.$$

The slope alone gives a range for the lighter density, with the symmetric junction at its upper end.

## What the carrier tails change

The depletion edges are not sharp: mobile carriers fade out over a finite distance. Does this blur affect the factor of two? On the n side, let $u(x)$ be the amount by which the potential lies below its value in the neutral n region. With Boltzmann statistics and a flat electron quasi-Fermi level, the electron density is $N_De^{-u/V_T}$, where $V_T=kT/q$. Neglecting holes on this side, Poisson's equation is

$$\frac{d^2u}{dx^2}=\frac{qN_D}{\varepsilon}\left(1-e^{-u/V_T}\right).$$

Multiply by $du/dx$. The left side becomes the derivative of $\tfrac12(du/dx)^2$, and the right side becomes the derivative of $(qN_D/\varepsilon)(u+V_Te^{-u/V_T})$. Integrate from the neutral region, where $u$ and $du/dx$ vanish, to the junction, where $u=\phi_n$ and the field has magnitude $E_j$:

$$\frac{E_j^2}{2}=\frac{qN_D}{\varepsilon}\left[\phi_n-V_T\left(1-e^{-\phi_n/V_T}\right)\right].$$

When $\phi_n$ is several times $V_T$, the exponential is negligible, so

$$\phi_n-V_T=\frac{\varepsilon E_j^2}{2qN_D}.$$

The p side gives the same relation with $\phi_p$ and $N_A$. The field $E_j$ is common to both, and $\phi_n+\phi_p=V_{\rm bi}-V$. Adding the two relations yields

$$V_{\rm bi}-V-2V_T=\frac{\varepsilon E_j^2}{2qN_r}.$$

Gauss's law gives $Q=\varepsilon AE_j$ for the net charge on either side. This is the earlier relation between charge and voltage with $\phi$ replaced by $\phi-2V_T$. The same differentiation gives

$$\frac1{C^2}=\frac{2(V_{\rm bi}-V-2kT/q)}{q\varepsilon A^2}\left(\frac1{N_A}+\frac1{N_D}\right).$$

The tails shift the voltage intercept by $2kT/q$ and leave the slope unchanged, provided both sides are depleted by several $kT/q$. They do not remove the factor of two.

## The symmetric junction in numbers

Let $N_A=N_D=2\times10^{16}\ \mathrm{cm^{-3}}$, with area $1\ \mathrm{mm^2}$, temperature 300 K and relative permittivity 11.7. With a rough intrinsic density of $10^{10}\ \mathrm{cm^{-3}}$, the built-in voltage is 0.750 V.

The capacitances below come from solving Poisson's equation numerically with both mobile carrier types present. At each bias, $C$ is the change in total electron charge divided by the change in voltage. No depletion width enters this definition.

| $V$ (V) | $C$ (pF) | $1/C^2$ (nF$^{-2}$) |
|---:|---:|---:|
| 0 | 344.7 | 8.416 |
| −1 | 221.1 | 20.466 |
| −3 | 149.8 | 44.566 |
| −5 | 120.7 | 68.666 |

Across the six biases computed, from 0 to −5 V, the largest deviation from the formula with the $2kT/q$ term is below 0.001% of $C$. The magnitude of the slope is

$$\frac{68.666-20.466}{4}=12.05\ \mathrm{nF^{-2}/V}
=1.205\times10^{19}\ \mathrm{F^{-2}/V}.$$

With $\varepsilon=1.036\times10^{-10}$ F/m and $A^2=10^{-12}\ \mathrm{m^4}$, the one-sided recipe gives

$$N_{\rm app}=\frac{2}{(1.602\times10^{-19})(1.036\times10^{-10})(10^{-12})(1.205\times10^{19})}
=1.00\times10^{22}\ \mathrm{m^{-3}}.$$

This is $1.00\times10^{16}\ \mathrm{cm^{-3}}$, half the density present on each side. The line reaches zero at 0.698 V, in agreement with $0.750-2(0.02585)=0.698$ V. The intercept is correct while the density assigned to the lighter side is wrong by a factor of two.

## Why the error stays hidden

One might hope that a wrong density would betray itself through a wrong charge or field. It does not. The total width is

$$W=x_n+x_p=\frac{Q}{qA}\left(\frac1{N_D}+\frac1{N_A}\right)=\frac{Q}{qAN_r},$$

and hence

$$N_{\rm app}W=\frac{Q}{qA}=N_Dx_n.$$

With carrier tails, $x_n$ here means the effective depth $Q/(qAN_D)$, and likewise for $x_p$. The one-sided reading puts too small a density over too large a depth, and the product is right. Provided both sides are depleted by several $kT/q$, the peak field inferred from it, $qN_{\rm app}W/\varepsilon=Q/(\varepsilon A)$, is right as well.

At −5 V, $\varepsilon A/C$ is 858 nm. The effective depth on each side, found from the missing electrons in the numerical solution, is 429 nm. The false picture has $1\times10^{16}\ \mathrm{cm^{-3}}$ over 858 nm; the true one has $2\times10^{16}\ \mathrm{cm^{-3}}$ over 429 nm. Both give $8.58\times10^{11}$ charges per $\mathrm{cm^2}$ and a peak field of 0.133 MV/cm.

Different junctions can therefore share one slope. Four were chosen with the same reduced density, $1\times10^{16}\ \mathrm{cm^{-3}}$, and their slopes were fitted from −1 to −5 V. Densities are in units of $10^{16}\ \mathrm{cm^{-3}}$.

| Heavy/light | Light side | Reading | Intercept (V) |
|---:|---:|---:|---:|
| 1 | 2.000 | 1.000 | 0.698 |
| 3 | 1.333 | 1.000 | 0.706 |
| 10 | 1.100 | 1.000 | 0.727 |
| 100 | 1.010 | 0.997 | 0.765 |

At a ratio of 10 the reading is still 9% below the lighter density. At 100 the difference is about 1%, and the belief becomes a useful approximation.

The last row also departs by 0.3% from the reduced density. Here a premise of the tail calculation fails. In the depletion picture the drops are inversely proportional to the densities, so the heavy side takes $1/101$ of the total. At −1 V the total is somewhat under 2 V, so this estimate gives the heavy side less than 20 mV, below $kT/q=25.9$ mV. The heavy side's own carrier tail raises the drop at −1 V to about $1.45\,kT/q$, and carriers spilling into the light side raise it further to about $1.7\,kT/q$; at −5 V it is about $3.2\,kT/q$. Over much of the fitted range this is too little for the exponential to be neglected. The two neglected terms pull in opposite directions: keeping the exponential alone puts the reading 0.3% above the reduced density, and including the spilled carriers as well brings it to 0.3% below.

## What else could separate the sides

The intercepts in the table differ, so they carry information that the slope lacks. If both sides are depleted by several $kT/q$ throughout the fitted range, adding $2kT/q$ to the intercept gives $V_{\rm bi}$. This holds for the first three rows. In the last row the heavy side is too weakly depleted: the sum is 0.817 V, while the densities and $n_i$ give $V_{\rm bi}=0.834$ V, so the method below should not be used there. For non-degenerate sides with a common intrinsic density $n_i$,

$$N_AN_D=P,\qquad P=n_i^2e^{V_{\rm bi}/V_T}.$$

The slope gives the sum, because $N_r$ is the product divided by the sum: $N_A+N_D=P/N_{\rm app}$. The two densities are the roots of

$$z^2-\frac{P}{N_{\rm app}}z+P=0.$$

The equation does not say which root belongs to which side. For the junction with ratio 10, it returns $1.10\times10^{16}$ and $1.10\times10^{17}\ \mathrm{cm^{-3}}$, as it should. That calculation uses noise-free data and the same $n_i$ that set the built-in voltage, advantages a measurement lacks.

To see the sensitivity, let $r=N_{\rm heavy}/N_{\rm light}$. Dividing the square of the sum by the product gives

$$r+2+\frac1r=\frac{P}{N_{\rm app}^2}.$$

For a symmetric junction both sides equal 4. An error $\delta$ in the intercept multiplies $P$ by $e^{\delta/V_T}$. If $\delta=+10$ mV, the right side becomes $4e^{10/25.85}=5.89$, so $r+1/r=3.89$ and $r=3.61$. The symmetric junction is reported as having $1.28\times10^{16}$ and $4.61\times10^{16}\ \mathrm{cm^{-3}}$. If $\delta$ is negative, the right side falls below 4 and no real pair of densities exists.

If one side is known independently, the intercept is not needed. With $N_A$ known,

$$\frac1{N_D}=\frac1{N_{\rm app}}-\frac1{N_A}.$$

For the example this is $1/1-1/2=1/2$ in units of $10^{-16}\ \mathrm{cm^3}$, which restores $N_D=2\times10^{16}\ \mathrm{cm^{-3}}$. Differentiating and multiplying by $-N_D$ gives the relative error

$$\frac{dN_D}{N_D}=\frac{N_D}{N_{\rm app}}\frac{dN_{\rm app}}{N_{\rm app}}-\frac{N_D}{N_A}\frac{dN_A}{N_A}.$$

In the symmetric case a 1% error in the reading becomes 2% in $N_D$, and a 1% error in $N_A$ becomes 1% with the opposite sign. Here this is much safer than relying on the intercept. It works poorly if the known side is much the lighter one: since $N_D/N_{\rm app}=1+N_D/N_A$, both error factors become large when $N_D\gg N_A$.

## When the doping is not uniform

The same reasoning works locally if the densities vary with depth. In the depletion picture, a small bias change moves the edges by $dx_n$ and $dx_p$, with

$$\frac{dQ}{qA}=N_D(x_n)\,dx_n=N_A(x_p)\,dx_p.$$

Here $N_D$ and $N_A$ are the net dopant densities at the edges. The added charge sheets are separated by $W$, so $d\phi=W\,dQ/(\varepsilon A)$. The width changes by

$$dW=\frac{dQ}{qA}\left[\frac1{N_D(x_n)}+\frac1{N_A(x_p)}\right].$$

Since $1/C^2=W^2/(\varepsilon A)^2$, its change is $2W\,dW/(\varepsilon A)^2$. Dividing by $d\phi$ cancels $W$ and $dQ$:

$$\frac{d(1/C^2)}{d\phi}=\frac{2}{q\varepsilon A^2}\left[\frac1{N_D(x_n)}+\frac1{N_A(x_p)}\right].$$

The local slope thus measures the reduced density of the two edges. A straight plot says that this combination is constant over the range swept; it does not say that one side is heavy.

A linearly graded junction, with net density $ax$ at distance $x$ from the junction, has $x_n=x_p=W/2$. The density at each edge is $aW/2$ and the reading is $aW/4$, again half. The slope now depends on $W$ through the edge densities: $d(W^2)/d\phi\propto1/W$, so $W^2dW\propto d\phi$ and $W^3\propto\phi$. The plot of $1/C^2$ bends.

## Beside a real silicon diode

The example has the rough doping and permittivity of a moderately doped silicon diode, but its exact symmetry is a choice. A diode made by heavily doping the surface of a lightly doped layer is much closer to one-sided, and the recipe then serves well, though not exactly. In the abrupt Boltzmann model with a light side of $10^{16}\ \mathrm{cm^{-3}}$ and a ratio of 1000, spilled carriers leave the reading 0.8% low when fitted from −1 to −5 V and about 2% low from 0 to −1 V, and the intercept lies 0.12 V below $V_{\rm bi}$. Real dopant profiles are also graded to some degree. With linear grading, for example, raising the total drop from 1.75 to 5.75 V would raise the reading by a factor $(5.75/1.75)^{1/3}\approx1.5$, whereas the abrupt model predicts no change. Measurement errors matter too: an uncorrected stray capacitance of 1 pF raises the example's reading, fitted from −1 to −5 V, by 2% and its intercept by 21 mV, and overestimating the area by 1% lowers it by about 2%, because $N_{\rm app}\propto1/A^2$. The peak field at −5 V is about a third of a rough critical field of 0.4 MV/cm, so avalanche is not expected in a uniform planar junction. For an assumed 3.9 Ω series resistance, the relative capacitance error at 1 MHz and zero bias is about $7\times10^{-5}$. At 350 K, with the gap and permittivity held fixed, the computed intercept falls to 0.614 V (about 0.60 V with the faster measured rise of silicon's $n_i$) while the reading stays at $1.00\times10^{16}\ \mathrm{cm^{-3}}$. None of these estimated effects supplies the missing factor of two; that comes from the second moving edge. The numerical output lists the remaining estimates.

## Table of computed values

```
Relative permittivity (rough): 11.7
Intrinsic density at 300 K (rough): 1.0e+10 cm^-3
Area: 1.00 mm^2; temperature: 300 K
Thermal voltage kT/q: 25.85 mV
True density on each side: 2.000e+16 cm^-3
Built-in voltage: 0.7502 V
Symmetric junction: V (V), C (pF), 1/C^2 (nF^-2)
    0.0    344.70     8.416
   -1.0    221.05    20.466
   -2.0    175.37    32.516
   -3.0    149.80    44.566
   -4.0    132.90    56.616
   -5.0    120.68    68.666
Largest C deviation from formula: 0.0007 %
Fitted slope (-1 to -5 V): -12.0500 nF^-2/V
One-sided density reading: 1.0000e+16 cm^-3
Reading / true density: 0.5000
Intercept, fitted: 0.6984 V
Intercept, Vbi - 2kT/q: 0.6985 V
Ratio; light, heavy, reading (1e16 cm^-3); intercept (V)
    1; 2.0000, 2.0000, 1.0000; 0.6984
    3; 1.3333, 4.0000, 1.0000; 0.7059
   10; 1.1000, 11.0000, 1.0000; 0.7270
  100; 1.0100, 101.0000, 0.9971; 0.7653
At -5 V, apparent depth eps A/C: 858.4 nm
At -5 V, true depth on each side: 429.2 nm
At -5 V, depleted sheet density: 8.5843e+11 cm^-2
At -5 V, N_app times W: 8.5843e+11 cm^-2
Peak field, solver: 0.1328 MV/cm
Peak field, one-sided reading: 0.1328 MV/cm
Ratio 10, recovered light side: 1.100e+16 cm^-3
Ratio 10, recovered heavy side: 1.098e+17 cm^-3
Symmetric case, assumed intercept error: 10 mV
  inferred light side: 1.277e+16 cm^-3
  inferred heavy side: 4.612e+16 cm^-3
  inferred density ratio: 3.61
At 350 K: reading 1.0000e+16 cm^-3, intercept 0.6142 V
Critical field (rough): 0.4 MV/cm; peak/critical: 0.33
Direct-gap tunnelling exponent: 161
Degeneracy shift of Fermi level: 0.009 meV
Neutral acceptor fraction in bulk: 2.2 %
Series resistance (rough wafer): 3.90 ohm
Series-resistance C error at 1 MHz: 7.1e-05
Leakage conductance / omega C at 1 MHz: 1.6e-07
With 1 pF stray: reading 1.0199e+16 cm^-3, change 1.99 %
```
